# Balanced lateral field in a depleted film above a grounded substrate: test program

```python
# RESULT UNDER TEST
# A depleted n-type film (donor density N, thickness t, permittivity eps) lies
# on an insulator (t_i, eps_i) above a grounded substrate. Electrodes at x=0
# (0 V) and x=L (V) fill the film depth. The depth-mean potential phi obeys
#   phi'' - phi/lam^2 = -q N/eps,  lam^2 = t^2/3 + (eps/eps_i) t t_i.
# With V0 = q N lam^2/eps the two end fields are equal only at V = 2 V0, and
#   dphi/dx = (V0/lam) cosh((x-L/2)/lam) / sinh(L/(2 lam)).
# Lengths are in nm and potentials in V unless a name says otherwise.
# dphi/dx is the magnitude of the lateral field, which points towards -x.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.integrate import quad
from scipy.constants import e as q, epsilon_0, hbar, h as planck, k as kB, m_e

t, t_i, L = 150.0, 150.0, 1500.0
er_s, er_i = 10.0, 3.9
N_cm3 = 2e17
MV = 10.0                                  # 1 V/nm = 10 MV/cm
rho = q * N_cm3 * 1e6 / epsilon_0 * 1e-18  # qN/epsilon_0 in V/nm^2
S = rho / er_s
lam = np.sqrt(t**2 / 3 + er_s / er_i * t * t_i)
V0 = S * lam**2
Vbal = 2 * V0
peak = V0 / lam / np.tanh(L / (2 * lam))
centre = V0 / lam / np.sinh(L / (2 * lam))

# ---- vertical reduction: long-film potential and transverse eigenvalue ----
def vertical_potential(y):
    in_film = quad(lambda z: S * z, y, t)[0]
    return rho * t * t_i / er_i + in_film
mean_vertical = quad(vertical_potential, 0, t)[0] / t
assert abs(mean_vertical / V0 - 1) < 1e-9
k_local = brentq(lambda k: k * np.tan(k * t) - er_i / (er_s * t_i),
                 1e-7, 1.5 / t)
assert abs(1 / (k_local * lam) - 1) < 0.003   # parabola is a truncated cosine
k_full = brentq(lambda k: np.tan(k * t) * np.tan(k * t_i) - er_i / er_s,
                1e-7, 1.5 / max(t, t_i))

# ---- reduced equation solved by finite differences ----
def reduced_solution(source, V, n=6001):
    x = np.linspace(0, L, n)
    d = x[1] - x[0]
    band = np.ones((3, n - 2)) / d**2
    band[1] = -2 / d**2 - 1 / lam**2
    rhs = -source * np.ones(n - 2)
    rhs[-1] -= V / d**2
    phi = np.r_[0, solve_banded((1, 1), band, rhs), V]
    return x, phi, np.gradient(phi, d, edge_order=2)

x, phi, G = reduced_solution(S, Vbal)
G_formula = V0 / lam * np.cosh((x - L/2) / lam) / np.sinh(L / (2*lam))
assert np.max(abs(G - G_formula)) < 1e-4 * peak
def end_fields(source, V):
    g = reduced_solution(source, V)[2]
    return g[0], g[-1]
def end_difference(V):
    a, b = end_fields(S, V)
    return b - a
V_root = brentq(end_difference, 0.2 * V0, 5 * V0)
assert abs(V_root / Vbal - 1) < 1e-4
c, s = np.cosh(L / lam), np.sinh(L / lam)
def end_formula(V, plateau):
    return ((V + plateau * (c - 1)) / (lam * s),
            (V * c - plateau * (c - 1)) / (lam * s))
for factor in (0.7, 1.3):
    assert np.allclose(end_fields(S, factor * Vbal),
                       end_formula(factor * Vbal, V0), rtol=1e-4)
V_deplete = V0 * (1 - 1 / c)
V_touch = brentq(lambda V: end_fields(S, V)[1], 0.1 * V0, 2 * V0)
assert abs(V_touch / V_deplete - 1) < 1e-4
best = minimize_scalar(lambda f: max(end_fields(f * S, Vbal)),
                       bounds=(0.3, 2), method="bounded")
assert abs(best.x - 1) < 1e-3             # equal peaks give the least maximum depth-mean end field

# ---- two-dimensional Poisson equation, insulator included ----
class Film2D:
    """Responses to unit film charge, unit drain voltage, unit sheet charge."""
    def __init__(self, step, length, eps_s, eps_i, air=0.0, side=450.0):
        na, nf, ni = [int(round(a / step)) for a in (air, t, t_i)]
        nside, nL = int(round(side / step)), int(round(length / step))
        nx, ny = nL + 2 * nside + 1, na + nf + ni + 1
        cell = np.r_[np.ones(na), eps_s*np.ones(nf), eps_i*np.ones(ni)]
        film = np.r_[np.zeros(na), np.ones(nf), np.zeros(ni)]
        def to_nodes(a):
            return 0.5 * (np.r_[0, a] + np.r_[a, 0])
        def laplacian(w):
            return sp.diags([-w, np.r_[0, w] + np.r_[w, 0], -w], [-1, 0, 1])
        width = np.ones(nx)
        width[[0, -1]] = 0.5
        A = (sp.kron(laplacian(cell), sp.diags(width))
             + sp.kron(sp.diags(to_nodes(cell)),
                       laplacian(np.ones(nx - 1)))).tocsr()
        i0, iL = nside, nside + nL
        fixed = np.zeros((ny, nx), bool)
        fixed[-1] = True
        fixed[na:na+nf+1, :i0+1] = True
        fixed[na:na+nf+1, iL:] = True
        drain = np.zeros((ny, nx))
        drain[na:na+nf+1, iL:] = 1.0
        charge = np.zeros((ny, nx))
        charge[:, i0+1:iL] = to_nodes(film)[:, None] * step**2
        sheet = np.zeros((ny, nx))
        sheet[na+nf, i0+1:iL] = step
        free = np.flatnonzero(~fixed.ravel())
        rows = A[free]
        lu = splu(rows[:, free].tocsc(), permc_spec="MMD_AT_PLUS_A")
        rhs = [charge.ravel()[free], -(rows @ drain.ravel()),
               sheet.ravel()[free]]
        self.response = []
        for b, start in zip(rhs, (0 * drain, drain, 0 * drain)):
            full = start.ravel().copy()
            full[free] = lu.solve(b)
            p = full.reshape(ny, nx)[na:na+nf+1, i0:iL+1]
            self.response.append(p)
        self.step = step
        self.weight = np.ones(nf + 1) / nf
        self.weight[[0, -1]] *= 0.5
    def ends(self, p, where="mean"):
        left = (-3*p[:, 0] + 4*p[:, 1] - p[:, 2]) / (2 * self.step)
        right = (3*p[:, -1] - 4*p[:, -2] + p[:, -3]) / (2 * self.step)
        if where == "surface":
            return np.array([left[0], right[0]])
        return np.array([self.weight @ left, self.weight @ right])
    def balance(self, source_index, amplitude, where="mean"):
        a = self.ends(self.response[source_index], where)
        b = self.ends(self.response[1], where)
        return -amplitude * (a[1] - a[0]) / (b[1] - b[0])
    def potential(self, amplitude, V):
        return amplitude * self.response[0] + V * self.response[1]

coarse = Film2D(7.5, L, er_s, er_i)
fine = Film2D(3.75, L, er_s, er_i)
V2_mean = fine.balance(0, rho)
V2_surf = fine.balance(0, rho, "surface")
p2 = fine.potential(rho, Vbal)
E2_mean = fine.ends(p2)
E2_surf = fine.ends(p2, "surface")
# mesh error is set by the weak field singularity at the electrode corners
mesh_change = abs(coarse.balance(0, rho) / V2_mean - 1)
assert mesh_change < 0.03
assert np.allclose(coarse.ends(coarse.potential(rho, Vbal)), E2_mean,
                   rtol=0.03)
# t/lam and t_i/lam are about 0.6 here, so only rough agreement is claimed
assert abs(V2_mean / Vbal - 1) < 0.10
assert np.max(abs(E2_mean / peak - 1)) < 0.20
assert V2_surf > V2_mean
assert p2.max() <= Vbal * (1 + 1e-9)      # no point can hold electrons

# limit in which both layers are much thinner than lam
L_thin, eri_thin = 4800.0, 0.25
thin = Film2D(7.5, L_thin, er_s, eri_thin)
lam_thin = np.sqrt(t**2 / 3 + er_s / eri_thin * t * t_i)
V0_thin = S * lam_thin**2
peak_thin = V0_thin / lam_thin / np.tanh(L_thin / (2 * lam_thin))
ratio_thin = thin.balance(0, rho) / (2 * V0_thin)
E_thin = thin.ends(thin.potential(rho, 2 * V0_thin))
assert abs(ratio_thin - 1) < 0.03
assert np.max(abs(E_thin / peak_thin - 1)) < 0.05

# sheet charge at the film-insulator interface
sheet_cm2 = 5e11
sheet_amp = q * sheet_cm2 * 1e4 / epsilon_0 * 1e-9       # V/nm
sheet_shift = 2 * sheet_amp * t_i / er_i
assert abs(fine.balance(2, sheet_amp) / sheet_shift - 1) < 1e-6

# air above the film, compared on the same mesh
with_air = Film2D(7.5, L, er_s, er_i, air=900.0)
V_air, V_no_air = with_air.balance(0, rho), coarse.balance(0, rho)
E_air = with_air.ends(with_air.potential(rho, Vbal))

# field in the film 15 nm from the lower drain corner along each axis
gy, gx = np.gradient(p2, fine.step)
n15 = int(round(15 / fine.step))
corner = np.hypot(gx[-1-n15, -1-n15], gy[-1-n15, -1-n15])

# ---- reverse leakage of the Schottky contact ----
barrier, mass = 1.2, 0.28 * m_e
eps_abs = er_s * epsilon_0
image = q / (16 * np.pi * eps_abs)                       # V m, static permittivity
def leakage(F, T):
    """WKB emission current (A/cm^2) at field F (V/m), temperature T (K)."""
    kT = kB * T / q
    E = np.arange(-0.6, 2.0, 5e-4)
    top = barrier - 2 * np.sqrt(F * image)
    D = barrier - E[E < top]
    root = np.sqrt(D**2 - 4 * F * image)
    mid, half = D / (2 * F), root / (2 * F)
    theta = (np.arange(300) + 0.5) * np.pi / 300
    xx = mid[:, None] - half[:, None] * np.cos(theta)
    height = np.maximum(D[:, None] - F * xx - image / xx, 0)
    kappa = np.sqrt(2 * mass * q * height) / hbar
    action = (kappa * np.sin(theta)).sum(axis=1) * half * np.pi / 300
    trans = np.ones_like(E)
    trans[E < top] = 1 / (1 + np.exp(np.minimum(2 * action, 700)))
    supply = np.logaddexp(0, -E / kT)
    total = np.sum(trans * supply) * 5e-4 * q
    return q * mass * kB * T / (2 * np.pi**2 * hbar**3) * total / 1e4

def thermionic(F, T):
    A = q * mass * kB**2 / (2 * np.pi**2 * hbar**3)
    lowering = np.sqrt(q * F / (4 * np.pi * eps_abs))
    return A * T**2 * np.exp(-(barrier - lowering) * q / (kB * T)) / 1e4
# 0.5 meV energy grid limits the low-field comparison to a few per cent
assert abs(leakage(1e5, 300) / thermionic(1e5, 300) - 1) < 0.05
F_peak = peak * 1e9
J300, J450 = leakage(F_peak, 300), leakage(F_peak, 450)
lowering = np.sqrt(q * F_peak / (4 * np.pi * eps_abs))
Nc = 2 * (2 * np.pi * mass * kB * 300 / planck**2)**1.5 / 1e6
V_built = barrier - kB * 300 / q * np.log(Nc / N_cm3)
V_eps12 = 2 * rho * (t**2 / (3 * 12.0) + t * t_i / er_i)
E_break_film, E_break_ox = 8.0, 10.0                     # rough, MV/cm

def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())

show("Film thickness t", t, "nm")
show("Insulator thickness t_i", t_i, "nm")
show("Electrode spacing L", L, "nm")
show("Donor density N", N_cm3, "cm^-3")
show("Relative permittivity, film", er_s)
show("Relative permittivity, insulator", er_i)
show("Decay length lambda", lam, "nm")
show("Decay length, exact film mode, local insulator", 1/k_local, "nm")
show("Decay length, exact mode of both layers", 1/k_full, "nm")
show("Long-film mean potential V0", V0, "V")
show("Balanced voltage 2 V0", Vbal, "V")
show("Balanced voltage, numerical root", V_root, "V")
show("Lateral depletion voltage, depth-mean potential only", V_deplete, "V")
show("Peak field at balance", peak * MV, "MV/cm")
show("Centre field at balance", centre * MV, "MV/cm")
show("Uniform field 2 V0/L", Vbal / L * MV, "MV/cm")
for f in (0.7, 1.3):
    a, b = end_fields(S, f * Vbal)
    print(f"At {f:.1f} x 2V0, fields at 0 and L: "
          f"{a*MV:.4f}, {b*MV:.4f} MV/cm")
a, b = end_fields(1.2 * S, Vbal)
print(f"At 2V0 with N up 20%, fields at 0 and L: "
      f"{a*MV:.4f}, {b*MV:.4f} MV/cm")
show("Doping factor with least maximum depth-mean end field", best.x, "", ".4f")
show("2D balance voltage, depth-mean field", V2_mean, "V")
show("2D balance voltage, top-surface field, without air", V2_surf, "V")
show("Mesh change of 2D mean balance", 100 * mesh_change, "%", ".2f")
print(f"2D mean fields at 0 and L, V=2V0: "
      f"{E2_mean[0]*MV:.3f}, {E2_mean[1]*MV:.3f} MV/cm")
print(f"2D surface fields without air at 0 and L, V=2V0: "
      f"{E2_surf[0]*MV:.3f}, {E2_surf[1]*MV:.3f} MV/cm")
show("2D field near lower drain corner (15 nm, 15 nm)",
     corner * MV, "MV/cm", ".3f")
show("Thin-layer test, t/lambda", t / lam_thin, "", ".3f")
show("Thin-layer test, 2D balance / (2 V0)", ratio_thin, "", ".4f")
print(f"Thin-layer test, 2D peaks / formula at 0 and L: "
      f"{E_thin[0]/peak_thin:.4f}, {E_thin[1]/peak_thin:.4f}")
show("2D mean balance without air, same mesh", V_no_air, "V")
show("2D mean balance with air", V_air, "V")
print(f"2D mean fields with air at 0 and L, V=2V0: "
      f"{E_air[0]*MV:.3f}, {E_air[1]*MV:.3f} MV/cm")
show("Assumed positive interface charge", sheet_cm2, "cm^-2")
show("Balance shift from interface charge", sheet_shift, "V")
show("Balanced voltage if film permittivity is 12", V_eps12, "V")
show("Assumed Schottky barrier", barrier, "eV")
show("Assumed electron mass", mass / m_e, "m_e")
show("Built-in voltage at 300 K", V_built, "V")
show("Applied reverse bias at balance, if substrate and Schottky metal have equal work functions", Vbal - V_built, "V")
show("Insulator field below drain", Vbal / t_i * MV, "MV/cm")
show("Assumed rough insulator breakdown field", E_break_ox, "MV/cm")
show("Assumed rough film breakdown field", E_break_film, "MV/cm")
show("Peak field / film breakdown field", peak * MV / E_break_film)
show("Image-force barrier lowering, static permittivity", lowering, "eV")
show("Thermionic leakage with lowering, 300 K",
     thermionic(F_peak, 300), "A/cm^2", ".2e")
show("Leakage including tunnelling, 300 K", J300, "A/cm^2", ".2e")
show("Leakage including tunnelling, 450 K", J450, "A/cm^2", ".2e")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Film thickness t: 150 nm
Insulator thickness t_i: 150 nm
Electrode spacing L: 1500 nm
Donor density N: 2e+17 cm^-3
Relative permittivity, film: 10
Relative permittivity, insulator: 3.9
Decay length lambda: 255.3 nm
Decay length, exact film mode, local insulator: 255.7 nm
Decay length, exact mode of both layers: 268.7 nm
Long-film mean potential V0: 23.59 V
Balanced voltage 2 V0: 47.19 V
Balanced voltage, numerical root: 47.19 V
Lateral depletion voltage, depth-mean potential only: 23.46 V
Peak field at balance: 0.9292 MV/cm
Centre field at balance: 0.09823 MV/cm
Uniform field 2 V0/L: 0.3146 MV/cm
At 0.7 x 2V0, fields at 0 and L: 0.9261, 0.3748 MV/cm
At 1.3 x 2V0, fields at 0 and L: 0.9324, 1.4837 MV/cm
At 2V0 with N up 20%, fields at 0 and L: 1.1130, 0.7455 MV/cm
Doping factor with least maximum depth-mean end field: 1.0000
2D balance voltage, depth-mean field: 47.87 V
2D balance voltage, top-surface field, without air: 63.88 V
Mesh change of 2D mean balance: 0.24 %
2D mean fields at 0 and L, V=2V0: 0.925, 0.899 MV/cm
2D surface fields without air at 0 and L, V=2V0: 0.956, 0.464 MV/cm
2D field near lower drain corner (15 nm, 15 nm): 1.510 MV/cm
Thin-layer test, t/lambda: 0.157
Thin-layer test, 2D balance / (2 V0): 1.0004
Thin-layer test, 2D peaks / formula at 0 and L: 0.9997, 0.9989
2D mean balance without air, same mesh: 47.98 V
2D mean balance with air: 47.76 V
2D mean fields with air at 0 and L, V=2V0: 0.935, 0.913 MV/cm
Assumed positive interface charge: 5e+11 cm^-2
Balance shift from interface charge: 6.96 V
Balanced voltage if film permittivity is 12: 46.28 V
Assumed Schottky barrier: 1.2 eV
Assumed electron mass: 0.28 m_e
Built-in voltage at 300 K: 1.124 V
Applied reverse bias at balance, if substrate and Schottky metal have equal work functions: 46.06 V
Insulator field below drain: 3.146 MV/cm
Assumed rough insulator breakdown field: 10 MV/cm
Assumed rough film breakdown field: 8 MV/cm
Peak field / film breakdown field: 0.1162
Image-force barrier lowering, static permittivity: 0.1157 eV
Thermionic leakage with lowering, 300 K: 1.84e-12 A/cm^2
Leakage including tunnelling, 300 K: 2.79e-10 A/cm^2
Leakage including tunnelling, 450 K: 3.24e-05 A/cm^2
ALL CHECKS PASSED
```
